# Vibrational density of quartic soft modes in their lowest minima: test program

```python
# Result under test: soft modes H/W = -d2/dx2 + D1 x + D2 x^2 + x^4 with a uniform
# density P0 of (D1, D2), each in its LOWEST minimum, have the harmonic density
#     n(eps) = P0 eps^4 / 8,   eps = h nu / W   (per atom, per unit eps).
# x0: position of the minimum, k: curvature V'' there, y = x - x0,
# s = 4|x0|/eps runs from 0 to 1 over the lowest minima.
# W: energy scale, T: temperature (in units of W/kB inside the functions).
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, dblquad

# ---------- symbolic checks: change of variables and expansion ----------
X, K, Y, A, B = sp.symbols('x0 k y D1 D2', real=True)
pot = lambda z: A*z + B*z**2 + z**4
sol = sp.solve([sp.diff(pot(X), X), sp.diff(pot(X), X, 2) - K], [A, B], dict=True)[0]
jac = sp.Matrix([sol[A], sol[B]]).jacobian([X, K]).det()
assert sp.simplify(jac + K/2) == 0
rise = sp.expand((pot(X + Y) - pot(X)).subs(sol))
assert sp.expand(rise - Y**2*(K/2 + 4*X*Y + Y**2)) == 0

# ---------- brute-force census of minima on a grid of (D1 > 0, D2) ----------
n_grid, d1_max, d2_low, d2_high = 800, 12.0, -6.0, 10.0
mid = (np.arange(n_grid) + 0.5)/n_grid
D1, D2 = [g.ravel() for g in np.meshgrid(d1_max*mid, d2_low + (d2_high - d2_low)*mid)]
cell = d1_max*(d2_high - d2_low)/n_grid**2
companion = np.zeros((D1.size, 3, 3))
companion[:, 0, 1], companion[:, 0, 2] = -D2/2, -D1/4
companion[:, 1, 0] = companion[:, 2, 1] = 1.0
roots = np.linalg.eigvals(companion)
is_real = np.abs(roots.imag) < 1e-9
xr = roots.real
V = np.where(is_real, D1[:, None]*xr + D2[:, None]*xr**2 + xr**4, np.inf)
curv = 2*D2[:, None] + 12*xr**2
rows = np.arange(D1.size)
eps_low = np.sqrt(2*np.maximum(curv[rows, V.argmin(axis=1)], 0))
eps_all = np.sqrt(2*curv[is_real & (curv > 0)])
three = is_real.sum(axis=1) == 3

count_ratio = {}
for e in (3.0, 4.0, 5.0, 6.0):
    # half of the integral of eps^4/8, since only D1 > 0 is on the grid
    count_ratio[e] = cell*np.sum(eps_low < e)/(e**5/80)
    assert abs(count_ratio[e] - 1) < 0.02
slope_low = np.log(np.sum(eps_low < 6)/np.sum(eps_low < 3))/np.log(2)
assert abs(slope_low - 5) < 0.04
double_grid = np.sum(three & (eps_low < 6))/np.sum(eps_low < 6)
double_formula = 1 - np.sqrt(8/9)
assert abs(double_grid - double_formula) < 0.002

# all minima: x0 is now limited only by the lower edge of the D2 distribution
for e in (2.0, 3.0):
    law = quad(lambda k: k/2*np.sqrt((-d2_low + k/2)/6), 0, e**2/2)[0]
    assert abs(cell*np.sum(eps_all < e)/law - 1) < 0.03
slope_all = np.log(np.sum(eps_all < 2.5)/np.sum(eps_all < 1.5))/np.log(2.5/1.5)
assert 3.8 < slope_all < 4.4


def gauss_factor(e, s, width):
    """Gaussian weight of (D1, D2), equal to 1 at the origin."""
    d1, d2 = e**3*s*(1 - s**2)/8, e**2*(2 - 3*s**2)/8
    return np.exp(-(d1**2 + d2**2)/(2*width**2))


weighted = cell*np.sum(np.exp(-(D1**2 + D2**2)/(2*6.0**2))[eps_low < 6])
mapped = dblquad(lambda s, e: e**4/16*gauss_factor(e, s, 6.0), 0, 6, 0, 1)[0]
assert abs(weighted/mapped - 1) < 0.01


def einstein(u):
    """Heat capacity of one harmonic mode in kB, u = quantum / kT."""
    u = np.clip(u, 1e-6, 500)
    return (u/2/np.sinh(u/2))**2


c_coeff = 2*np.pi**6/21
t_test = 0.4
c_grid = 2*cell*np.sum(einstein(eps_low/t_test))
assert abs(c_grid/(c_coeff*t_test**5) - 1) < 0.03


# ---------- exact quantum levels of one soft potential ----------
def levels(e, s, n=100):
    """Eigenvalues / W on a sinc grid; energy zero at the lowest minimum."""
    r = np.roots([1, e*s, e**2/4, 0, -150.0])
    r = r[np.abs(r.imag) < 1e-8].real
    y = np.linspace(r.min() - 0.4, r.max() + 0.4, n)
    d = np.subtract.outer(np.arange(n), np.arange(n))
    off = 2.0*(1 - 2*(np.abs(d) % 2))/np.where(d == 0, 1, d)**2
    kin = np.where(d == 0, np.pi**2/3, off)/(y[1] - y[0])**2
    return np.linalg.eigvalsh(kin + np.diag(e**2/4*y**2 + e*s*y**3 + y**4))


def gap(e, s):
    lev = levels(e, s)
    return lev[1] - lev[0]


def gap_series(e, s):
    return e + 12/e**2 - 960*(e*s/4)**2/e**4


for s in (0.0, 0.5, 0.9):
    assert abs(gap(30.0, s) - gap_series(30.0, s)) < 1e-3


def upper_barrier(e, s):
    """Barrier / W seen from the upper minimum of a double well."""
    root = e*np.sqrt(9*s**2 - 8)
    saddle, upper = (-3*e*s + root)/8, (-3*e*s - root)/8
    v = lambda y: e**2/4*y**2 + e*s*y**3 + y**4
    return v(saddle) - v(upper)


def ensemble_heat(temps, n_low, n_high, n_single, n_double, frozen=30.0):
    """Quantum heat capacity / (kB P0): columns single wells, double wells."""
    def rule(a, b, n):
        z, w = np.polynomial.legendre.leggauss(n)
        return list(zip((a + b)/2 + (b - a)/2*z, (b - a)/2*w))
    s_edge = np.sqrt(8/9)
    out = np.zeros((len(temps), 2))
    for e, we in rule(0, 12, n_low) + rule(12, 40, n_high):
        for col, s_rule in enumerate((rule(0, s_edge, n_single),
                                      rule(s_edge, 1, n_double))):
            for s, ws in s_rule:
                lev = levels(e, s)
                lev = lev - lev[0]
                bar = upper_barrier(e, s) if col else 0.0
                for i, t in enumerate(temps):
                    if bar > frozen*t:
                        c = einstein(e/t)
                    else:
                        p = np.exp(-np.minimum(lev/t, 700))
                        p /= p.sum()
                        c = (p @ lev**2 - (p @ lev)**2)/t**2
                    out[i, col] += we*ws*e**4/8*c
    return out


# ---------- worked example: rough silica-like values ----------
W_K, P0, theta_D, mass_u, nu = 4.0, 1e-6, 500.0, 100.0, 0.6e12
temps_K = np.array([2.0, 5.0, 8.0])
W_J = W_K*const.k
length = const.hbar/np.sqrt(2*mass_u*const.atomic_mass*W_J)
eps = const.h*nu/W_J
nu_D = const.k*theta_D/const.h
g_soft = P0*eps**4/8*const.h/W_J*1e12
g_debye = 9*nu**2/nu_D**3*1e12
nu_cross = np.sqrt(72/(P0*nu_D**3*(const.h/W_J)**5))
soft_at_cross = P0/8*(const.h*nu_cross/W_J)**4*const.h/W_J
assert abs(soft_at_cross/(9*nu_cross**2/nu_D**3) - 1) < 1e-9

t_red = temps_K/W_K
c_qh = c_coeff*t_red**5
c_debye = 12*np.pi**4/5*(temps_K/theta_D)**3
debye_num = quad(lambda f: 9*f**2*einstein(f*theta_D/5.0), 0, 1, limit=200)[0]
assert abs(debye_num/c_debye[1] - 1) < 1e-4
coarse = ensemble_heat(t_red, 28, 12, 8, 18)
fine = ensemble_heat(t_red, 38, 14, 10, 24)
# the freezing rule is a sharp step, so the quadrature converges slowly
assert np.all(np.abs(coarse.sum(axis=1)/fine.sum(axis=1) - 1) < 0.06)
per_gram = const.k*const.N_A*3/60.08*1e6   # kB per atom -> uJ/(g K) for SiO2

print("CENSUS OF MINIMA ON THE COEFFICIENT GRID")
for e, r in count_ratio.items():
    print(f"lowest minima below eps={e:.0f}: grid count / law = {r:.4f}")
print(f"exponent of cumulative count, lowest minima: {slope_low:.3f}")
print(f"exponent of cumulative count, all minima (eps 1.5-2.5): {slope_all:.2f}")
print(f"double-well share: grid {double_grid:.4f}, formula {double_formula:.4f}")
print(f"Gaussian-weighted count: grid / mapped integral = {weighted/mapped:.4f}")
print(f"heat capacity: grid / law at kT/W=0.4: {c_grid/(c_coeff*t_test**5):.4f}")
print("EXAMPLE INPUTS (rough or round)")
print(f"W/kB = {W_K:.1f} K, P0 = {P0:.1e} per atom")
print(f"Debye temperature = {theta_D:.0f} K, moving mass = {mass_u:.0f} u")
print("EXAMPLE RESULTS")
print(f"length unit a = {length*1e9:.4f} nm")
print(f"frequency = {nu/1e12:.2f} THz, quantum = {const.h*nu/const.e*1e3:.3f} meV")
print(f"quantum / kB = {const.h*nu/const.k:.2f} K, eps = {eps:.3f}")
print(f"largest |x0| = {eps/4*length*1e9:.4f} nm")
print(f"rms zero-point amplitude = {length/np.sqrt(eps)*1e9:.4f} nm")
print(f"window: |D1| < {eps**3/(12*np.sqrt(3)):.2f}, "
      f"D2 from {-eps**2/8:.2f} to {eps**2/4:.2f}")
print(f"soft-mode density = {g_soft:.3e} per THz per atom")
print(f"Debye density     = {g_debye:.3e} per THz per atom")
print(f"densities equal at {nu_cross/1e12:.3f} THz")
print(f"heat-capacity coefficient 2 pi^6/21 = {c_coeff:.3f}")
for i, t in enumerate(temps_K):
    print(f"T={t:.0f} K: soft C = {P0*c_qh[i]:.3e} kB/atom, "
          f"Debye C = {c_debye[i]:.3e} kB/atom")
print(f"T=5 K: soft C = {P0*c_qh[1]*per_gram:.1f} uJ/(g K), "
      f"Debye C = {c_debye[1]*per_gram:.1f} uJ/(g K)")
print("NEGLECTED EFFECTS")
for s in (0.0, 0.5, 0.9):
    print(f"first gap / eps at s={s:.1f}: exact {gap(eps, s)/eps:.4f}, "
          f"series {gap_series(eps, s)/eps:.4f}")
for i, t in enumerate(temps_K):
    print(f"T={t:.0f} K: quantum C / quasi-harmonic C = "
          f"{fine[i].sum()/c_qh[i]:.2f} (single wells {fine[i, 0]/c_qh[i]:.2f}, "
          f"double wells {fine[i, 1]/c_qh[i]:.2f})")
print(f"escape time at barrier 30 kT, attempt rate 0.6 THz: {np.exp(30)/nu:.0f} s")
for f in (0.6e12, 1.0e12, 1.5e12):
    e = const.h*f/W_J
    cut = quad(lambda s: gauss_factor(e, s, 100.0), 0, 1)[0]
    print(f"Gaussian widths 100: density / uniform law at {f/1e12:.1f} THz = {cut:.3f}")
print("tests ok")
```

Printed output:

```
CENSUS OF MINIMA ON THE COEFFICIENT GRID
lowest minima below eps=3: grid count / law = 0.9996
lowest minima below eps=4: grid count / law = 1.0001
lowest minima below eps=5: grid count / law = 0.9999
lowest minima below eps=6: grid count / law = 1.0000
exponent of cumulative count, lowest minima: 5.001
exponent of cumulative count, all minima (eps 1.5-2.5): 4.07
double-well share: grid 0.0572, formula 0.0572
Gaussian-weighted count: grid / mapped integral = 1.0000
heat capacity: grid / law at kT/W=0.4: 0.9970
EXAMPLE INPUTS (rough or round)
W/kB = 4.0 K, P0 = 1.0e-06 per atom
Debye temperature = 500 K, moving mass = 100 u
EXAMPLE RESULTS
length unit a = 0.0246 nm
frequency = 0.60 THz, quantum = 2.481 meV
quantum / kB = 28.80 K, eps = 7.199
largest |x0| = 0.0443 nm
rms zero-point amplitude = 0.0092 nm
window: |D1| < 17.95, D2 from -6.48 to 12.96
soft-mode density = 4.028e-03 per THz per atom
Debye density     = 2.865e-03 per THz per atom
densities equal at 0.506 THz
heat-capacity coefficient 2 pi^6/21 = 91.561
T=2 K: soft C = 2.861e-06 kB/atom, Debye C = 1.496e-05 kB/atom
T=5 K: soft C = 2.794e-04 kB/atom, Debye C = 2.338e-04 kB/atom
T=8 K: soft C = 2.930e-03 kB/atom, Debye C = 9.576e-04 kB/atom
T=5 K: soft C = 116.0 uJ/(g K), Debye C = 97.1 uJ/(g K)
NEGLECTED EFFECTS
first gap / eps at s=0.0: exact 1.0303, series 1.0322
first gap / eps at s=0.5: exact 0.9970, series 0.9920
first gap / eps at s=0.9: exact 0.8882, series 0.9019
T=2 K: quantum C / quasi-harmonic C = 2.81 (single wells 1.03, double wells 1.78)
T=5 K: quantum C / quasi-harmonic C = 1.11 (single wells 0.99, double wells 0.13)
T=8 K: quantum C / quasi-harmonic C = 1.03 (single wells 0.96, double wells 0.07)
escape time at barrier 30 kT, attempt rate 0.6 THz: 18 s
Gaussian widths 100: density / uniform law at 0.6 THz = 0.988
Gaussian widths 100: density / uniform law at 1.0 THz = 0.818
Gaussian widths 100: density / uniform law at 1.5 THz = 0.245
tests ok
```
